Placzek–Teller coefficients for the Raman lines of a linear rotor

**The system**

A rigid linear molecule is in a nondegenerate, spinless Σ electronic state. The unit vector n points along its axis, and its rotational states are |J M⟩ = Y_JM(n), with energies B J(J+1). The light is far from any resonance, so the molecule scatters through the real, symmetric polarizability tensor

α_ij = a δ_ij + γ (n_i n_j − δ_ij/3),

where a is the mean polarizability, γ is the anisotropy, and i, j are laboratory axes. Both a and γ are constants, because the rotor is rigid.

Let C_lm = √(4π/(2l+1)) Y_lm, with the usual Condon–Shortley phases. For a transition from J to J' define

b(J',J) = [5/(2J+1)] Σ_{M M'} |⟨J'M'|C_2q|JM⟩|².

The final level is written first. The factor 1/(2J+1) averages over the initial M, which are equally populated; all final M' are summed because they have the same energy. Lines with J' = J+2, J, J−2 are called S, Q and O. Hartree atomic units are used, so polarizabilities are in units of the cubed Bohr radius.

**Part (a). Write α_zz and α_xz in terms of a, γ and the functions C_2q.**

*Answer.* The functions needed are

C_20 = (3n_z² − 1)/2,
C_2,±1 = ∓√(3/2) n_z (n_x ± i n_y).

The first gives n_z² − 1/3 = (2/3)C_20. From the second, the n_y terms cancel in the difference:

C_2,−1 − C_2,1 = √(3/2) n_z [(n_x − i n_y) + (n_x + i n_y)] = √6 n_x n_z.

Therefore

α_zz = a + (2/3)γ C_20,
α_xz = γ (C_2,−1 − C_2,1)/√6.

The constant a cannot turn the molecule. All changes of J come from the rank-2 part, which is why b is defined with C_2q.

**Part (b). Show that b(J',J) does not depend on q, and reduce it to one integral over Legendre polynomials.**

*Answer.* Write the squared matrix element as a double integral over two directions n and n':

|⟨J'M'|C_2q|JM⟩|² = ∫∫ dn dn' Y*_J'M'(n) C_2q(n) Y_JM(n) Y_J'M'(n') C*_2q(n') Y*_JM(n').

The addition theorem is

Σ_M Y_JM(n) Y*_JM(n') = [(2J+1)/(4π)] P_J(n·n').

Using it for both M and M' gives

Σ_{MM'} |⟨J'M'|C_2q|JM⟩|² = [(2J+1)(2J'+1)/(16π²)] ∫∫ dn dn' C_2q(n) C*_2q(n') K(n·n'),

with K(x) = P_J(x)P_J'(x). Expand this polynomial as K(x) = Σ_l k_l P_l(x). Since ∫P_l² dx = 2/(2l+1) over −1 ≤ x ≤ 1,

k_2 = (5/2) ∫ P_2 P_J P_J' dx.

In the present normalization the addition theorem reads P_l(n·n') = Σ_m C*_lm(n) C_lm(n'), and ∫ C*_lm C_2q dn = (4π/5) δ_l2 δ_mq. Only l = 2, m = q survives each angular integral, so the double integral equals k_2 (4π/5)² = 16π² k_2/25 for every q. Thus

Σ_{MM'} |⟨J'M'|C_2q|JM⟩|² = (2J+1)(2J'+1) k_2/25.

Multiplying by 5/(2J+1) and inserting k_2,

b(J',J) = [(2J'+1)/2] ∫ P_2(x) P_J(x) P_J'(x) dx.

This is the formula for an expansion coefficient: multiply a series in P_J' by one of its members and integrate. Hence

P_2(x) P_J(x) = Σ_J' b(J',J) P_J'(x).

**Part (c). Find all the nonzero coefficients as functions of J.**

*Answer.* We need the effect of multiplying P_J by x. The generating function G = (1 − 2xt + t²)^(−1/2) = Σ_J P_J t^J obeys

(1 − 2xt + t²) ∂G/∂t = (x − t) G.

Equating the coefficients of t^J,

(J+1)P_{J+1} − 2xJ P_J + (J−1)P_{J−1} = xP_J − P_{J−1},

which rearranges to

xP_J = [(J+1)P_{J+1} + J P_{J−1}]/(2J+1).

Multiply by x again, using the same relation for J+1 and J−1:

xP_{J+1} = [(J+2)P_{J+2} + (J+1)P_J]/(2J+3),
xP_{J−1} = [J P_J + (J−1)P_{J−2}]/(2J−1).

The result is

x²P_J = (J+1)(J+2)/[(2J+1)(2J+3)] P_{J+2} + m_J P_J + J(J−1)/[(2J+1)(2J−1)] P_{J−2},

where

m_J = (J+1)²/[(2J+1)(2J+3)] + J²/[(2J+1)(2J−1)].

Over the common denominator (2J−1)(2J+1)(2J+3), the numerator of m_J is

(J+1)²(2J−1) + J²(2J+3) = 4J³ + 6J² − 1 = (2J+1)(2J²+2J−1).

The factor 2J+1 cancels, leaving

m_J = (2J²+2J−1)/[(2J−1)(2J+3)].

Now P_2 = (3x² − 1)/2. The outer terms are multiplied by 3/2; the middle term is (3m_J − 1)/2. Since (2J−1)(2J+3) = 4J²+4J−3,

(3m_J − 1)/2 = [6J²+6J−3 − (4J²+4J−3)]/[2(2J−1)(2J+3)] = J(J+1)/[(2J−1)(2J+3)].

The coefficients are therefore

S: b(J+2,J) = 3(J+1)(J+2)/[2(2J+1)(2J+3)],
Q: b(J,J) = J(J+1)/[(2J−1)(2J+3)],
O: b(J−2,J) = 3J(J−1)/[2(2J+1)(2J−1)].

No other P_J' occurs in the expansion, so all other coefficients vanish. In particular J' = J ± 1 is forbidden.

The low levels need no special treatment. For J = 0 the S coefficient is 1 and the others are 0: a spherical state has no anisotropic Q scattering. For J = 1 they are S = 3/5, Q = 2/5 and O = 0, as there is no level J = −1.

**Part (d). Evaluate the sum of the three coefficients for any J, and explain its value physically.**

*Answer.* At x = 1 the generating function is 1/(1−t), so P_J(1) = 1 for every J. The expansion of P_2P_J at x = 1 then gives

1 = b(J+2,J) + b(J,J) + b(J−2,J).

The physical reason is completeness. Summing over all final states removes the projectors:

Σ_{J'M'} |⟨J'M'|C_2q|JM⟩|² = ⟨JM| |C_2q|² |JM⟩.

By the addition theorem at n' = n, the M-averaged density is Σ_M |Y_JM|²/(2J+1) = 1/(4π), the same in all directions. The average of |C_2q|² over the sphere is 1/5, and the factor 5 in the definition makes the total one. Counted as squared matrix elements, an unoriented molecule has the same total anisotropic scattering strength whatever its J; the level determines how that strength is divided. Scattered intensities also carry the fourth power of the scattered frequency, which differs slightly between S, Q and O lines. For B = 10⁻⁵ hartree and 532 nm light this changes the total by about 0.1% between J = 0 and J = 30.

There is also a reading in terms of coupled angular momenta. Rotate the product state |2 0⟩|J 0⟩ by an angle β about the y axis. The diagonal element of this rotation in |l 0⟩ is P_l(cos β), because rotating Y_l0 gives a multiple of P_l(n·n'), with n' the turned axis, and its component along Y_l0 follows from the addition theorem. In the product basis the diagonal element is P_2P_J. In the coupled basis it is Σ_J' ⟨2 0; J 0|J' 0⟩² P_J'. Comparison gives

b(J',J) = ⟨2 0; J 0|J' 0⟩²,

a squared Clebsch–Gordan coefficient. The sum rule is the normalization of the product state.

**Part (e). The incident light is polarized along z. Find the M-averaged strengths for scattered light polarized along z and along x. Evaluate them for J = 2, a = 10 and γ = 5 atomic units.**

*Answer.* For z polarization, square the matrix elements of a + (2/3)γC_20. The a² term contributes when J' = J. The C_20 term gives (4/9)γ² b/5. The cross term is proportional to

Σ_M ⟨JM|C_20|JM⟩ = [(2J+1)/(4π)] ∫ C_20 dn = 0.

Hence

I_∥ = a² δ_{J'J} + (4/45) γ² b(J',J).

For x polarization, the operators C_2,−1 and C_2,1 lead from a given M to different M', so they do not interfere. Each contributes (γ²/6)(b/5), giving

I_⊥ = (1/15) γ² b(J',J).

For S and O lines the ratio I_⊥/I_∥ is (1/15)/(4/45) = 3/4, independent of J and γ.

For J = 2 the formulas of part (c) give

S = 3·3·4/(2·5·7) = 18/35,
Q = 2·3/(3·7) = 2/7,
O = 3·2·1/(2·5·3) = 1/5.

Their sum is (18 + 10 + 7)/35 = 1. With γ² = 25, in atomic units squared:

S: I_∥ = (100/45)(18/35) = 1.1429, I_⊥ = (25/15)(18/35) = 0.8571
Q: I_∥ = 100 + (100/45)(2/7) = 100.6349, I_⊥ = (25/15)(2/7) = 0.4762
O: I_∥ = (100/45)(1/5) = 0.4444, I_⊥ = (25/15)(1/5) = 0.3333

The ratio for Q is 0.0047, far below 3/4, because the isotropic a² = 100 overwhelms the anisotropic 0.6349 in I_∥. The sum rule concerns the anisotropic part alone. In this model the Q transition has no frequency shift, so it coincides with Rayleigh scattering.

**Part (f). Find the limits of the coefficients for large J and obtain them again from a classical rotor.**

*Answer.* Keeping the highest powers of J, S → 3/8, Q → 1/4 and O → 3/8. The first corrections follow from

S = (3/8)(J²+3J+2)/(J²+2J+3/4) ≈ (3/8)(1 + 1/J),
O = (3/8)(J²−J)/(J²−1/4) ≈ (3/8)(1 − 1/J).

They cancel in the sum, as they must, since the correction to Q begins at order 1/J².

A classical free rotor turns in a plane at angular frequency ω, so n(0)·n(t) = cos ωt. The addition theorem gives Σ_q C_2q(n(t)) C*_2q(n(0)) = P_2(cos ωt). Averaging over all orientations makes the five terms equal, so five times any one of them is

P_2(cos ωt) = (3cos² ωt − 1)/2 = 1/4 + (3/8)e^{2iωt} + (3/8)e^{−2iωt}.

The unshifted part has weight 1/4, and the parts shifted by ±2ω have weight 3/8 each. The factor 2 arises because turning the axis end over end leaves n_i n_j unchanged. The difference between S and O at finite J is a quantum correction to this symmetric pattern.

**Part (g). Relate the strengths of a Stokes line J → J+2 and its reverse in thermal equilibrium. For B = 10⁻⁵ hartree and kT = 10⁻³ hartree, find the strongest S line and the share of each branch. Take equal nuclear-spin weights and leave out optical frequency factors.**

*Answer.* The integral in part (b) is symmetric in J and J', so

(2J+1) b(J',J) = (2J'+1) b(J,J').

The populations are p_J = (2J+1) exp[−BJ(J+1)/kT]/Z. The line shift is

B[(J+2)(J+3) − J(J+1)] = (4J+6)B.

In the ratio of anti-Stokes to Stokes strength the degeneracies and coefficients cancel by reciprocity:

p_{J+2} b(J,J+2)/[p_J b(J+2,J)] = exp[−(4J+6)B/kT].

The S-line strength is s_J = p_J b(J+2,J). Since (2J+1)b(J+2,J) = 3(J+1)(J+2)/[2(2J+3)], and B/kT = 0.01,

s_{J+1}/s_J = (J+3)(2J+3)/[(J+1)(2J+5)] · exp[−0.02(J+1)].

The fraction equals 1 + (2J+4)/[(J+1)(2J+5)]. The logarithmic derivative of its second term is 1/(J+2) − 1/(J+1) − 2/(2J+5), which is negative. The whole ratio therefore falls with J, and s_J has a single maximum.

At J = 5 the ratio is (104/90)e^(−0.12). It exceeds one because e^0.12 < 1/(1−0.12) = 1/0.88 < 104/90. For the next step use Z = 100.334:

p_6 = 13 e^(−0.42)/100.334 = 0.08513, b(8,6) = 168/390 = 0.43077, s_6 = 0.03667
p_7 = 15 e^(−0.56)/100.334 = 0.08540, b(9,7) = 216/510 = 0.42353, s_7 = 0.03617

Thus s_7 < s_6, and the strongest S line starts from J = 6. Level 7 is slightly more populated, but the decrease in b outweighs the gain. Reading the most populated level directly from the strongest line would here give the wrong J.

The shift of this line is 30B = 3.00 × 10⁻⁴ hartree, or 65.84 cm⁻¹; the temperature is 315.8 K. Its reverse starts from J = 8 and has strength 0.08247 × 168/510 = 0.02717. The ratio 0.02717/0.03667 agrees with e^(−0.30) = 0.7408.

Averaged over the populations, the anisotropic strength divides into S = 0.4374, Q = 0.2573 and O = 0.3053, which add to one. The S share lies above 3/8 and the O share below it. This follows from the fractions in part (f): J²+3J+2 exceeds J²+2J+3/4 for every J ≥ 0, while O is zero at J = 0 and below 3/8 for every J ≥ 1. The numerical output lists further levels.

Unequal nuclear-spin weights would change p_J, and could make alternate lines stronger or weaker, without changing b. Three other changes affect the derivation itself. If the bond stretches with rotation, γ acquires a dependence on J. If there is angular momentum along the axis, the states are no longer Y_JM and part (b) does not apply. Near an electronic resonance, the fixed real polarizability tensor is no longer a valid starting point.

Calculated quantities

```
Coefficients b (dimensionless): J, S, Q, O
  J=0: S=1, Q=0, O=0
  J=1: S=3/5, Q=2/5, O=0
  J=2: S=18/35, Q=2/7, O=1/5
  J=3: S=10/21, Q=4/15, O=9/35
  J=4: S=5/11, Q=20/77, O=2/7
  J=5: S=63/143, Q=10/39, O=10/33
Large-J limits S, Q, O (dimensionless): 3/8 1/4 3/8
Largest error, angular grid (dimensionless): 4.8e-15
Largest error, Legendre integral (dimensionless): 9.2e-14
Mean polarizability a = 10.0 atomic units
Anisotropy gamma = 5.0 atomic units
J=2 strengths from angular grid (atomic units squared):
  S: b=0.514286, parallel=1.142857, perpendicular=0.857143, ratio=0.750000
  Q: b=0.285714, parallel=100.634921, perpendicular=0.476190, ratio=0.004732
  O: b=0.200000, parallel=0.444444, perpendicular=0.333333, ratio=0.750000
J=2 Q parallel, anisotropic part = 0.634921 atomic units squared
B = 1.0e-05 hartree
kT = 1.0e-03 hartree
Temperature = 315.78 K
Rotational partition sum = 100.3340 (dimensionless)
Thermal S lines: J, shift (1e-5 hartree), population, b, product
  J=0: 6.0, 0.009967, 1.000000, 0.009967
  J=2: 14.0, 0.046931, 0.514286, 0.024136
  J=4: 22.0, 0.073440, 0.454545, 0.033382
  J=6: 30.0, 0.085132, 0.430769, 0.036672
  J=7: 34.0, 0.085396, 0.423529, 0.036168
  J=8: 38.0, 0.082472, 0.417957, 0.034470
  J=10: 46.0, 0.069670, 0.409938, 0.028560
  J=15: 66.0, 0.028029, 0.398827, 0.011179
Strongest S line starts from J = 6
Its shift = 3.00e-04 hartree = 65.842 cm^-1
Its anti-Stokes partner strength = 0.027167 (dimensionless)
Anti-Stokes/Stokes ratio = 0.740818 (dimensionless)
Thermal share of S branch = 0.437424 (dimensionless)
Thermal share of Q branch = 0.257316 (dimensionless)
Thermal share of O branch = 0.305261 (dimensionless)
```
